**Growth spectrum of an unstable binary alloy with Darken mobility**

The program tests $\sigma(k)=-M k^2(g''+\kappa k^2)$ for a small composition wave of wavenumber $k$, where $M=c(1-c)[cD_A+(1-c)D_B]/(RT)$, $c$ is the mole fraction of B, $D_A$ and $D_B$ are tracer diffusivities, $g$ is the molar free energy and $\kappa$ the gradient coefficient. It differentiates a discrete free energy with respect to the amounts of A and B, forms the lattice fluxes and drift, and asserts that the resulting growth rates agree with the formula. The same calculation without vacancy sinks asserts that all sampled rates shrink by one common factor and that the critical wavelength stays in place. Further assertions cover the second-order Gibbs–Duhem residual, the change of sign across the spinodal temperature, and the quadratic onset of finite-amplitude corrections. The nonlinear Cahn–Hilliard equation is also integrated from small multimode noise, and its measured spectrum must reproduce both wavelengths and the largest rate. For the model alloy, the output shows a critical wavelength of 2.99 nm, a fastest-growing wavelength of 4.23 nm and a largest rate of $8.73\times10^{-3}\ \mathrm{s^{-1}}$.

## Program and output

```python
"""Growth spectrum of a uniform, unstable binary alloy A-B.

Result under test, for a small composition wave exp(i k x + sigma t):
    sigma(k) = -M k^2 (g2 + kappa k^2)
    M = c (1-c) [c D_A + (1-c) D_B] / (R T)       (Darken mobility)
    critical wavelength = 2 pi sqrt(kappa / |g2|)
    fastest wavelength  = sqrt(2) * critical wavelength
    largest rate        = M g2^2 / (4 kappa)
c: mole fraction of B; D_A, D_B: tracer diffusivities; T: temperature;
g2: second composition derivative of the molar free energy g;
kappa: gradient coefficient, energy per mole = g + (kappa/2)|grad c|^2.
The model g is a regular solution with interaction parameter OMEGA.
SI units are used internally.
"""
import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline

TEMP = 900.0
C0 = 0.4
OMEGA = 20.0e3
KAPPA = 2.0e-15
D_A = 1.0e-20
D_B = 4.0e-20


# ---------- derived formulas ----------
def curvature(temp):
    return R * temp / (C0 * (1 - C0)) - 2 * OMEGA


def darken_mobility(c, temp):
    return c * (1 - c) * (c * D_A + (1 - c) * D_B) / (R * temp)


def sigma_formula(k, temp=TEMP):
    return -darken_mobility(C0, temp) * k**2 * (
        curvature(temp) + KAPPA * k**2)


g2 = curvature(TEMP)
mobility = darken_mobility(C0, TEMP)
k_crit = np.sqrt(-g2 / KAPPA)
lam_crit = 2 * np.pi / k_crit
lam_fast = np.sqrt(2) * lam_crit
rate_max = mobility * g2**2 / (4 * KAPPA)
temp_spinodal = 2 * OMEGA * C0 * (1 - C0) / R
mobility_no_sinks = C0 * (1 - C0) * D_A * D_B / (
    R * TEMP * (C0 * D_B + (1 - C0) * D_A))


# ---------- two-species calculation from the extensive free energy ----------
def total_free_energy(n_a, n_b, h, temp):
    n = n_a + n_b
    c = n_b / n
    mixing = R * temp * (n_a * np.log(n_a / n) + n_b * np.log(n_b / n))
    mixing = mixing + OMEGA * n_a * n_b / n
    slope = (np.roll(c, -1) - c) / h
    face_amount = (n + np.roll(n, -1)) / 2
    return np.sum(mixing + 0.5 * KAPPA * face_amount * slope**2)


def species_potentials(c, h, temp):
    """Derivatives with respect to cell amounts, by complex steps."""
    step = 1e-30
    mu_a, mu_b = np.empty(c.size), np.empty(c.size)
    for j in range(c.size):
        shift = np.zeros(c.size, dtype=complex)
        shift[j] = 1j * step
        mu_a[j] = total_free_energy(1 - c + shift, c, h, temp).imag / step
        mu_b[j] = total_free_energy(1 - c, c + shift, h, temp).imag / step
    return mu_a, mu_b


def cosine_state(wavelength, amplitude, temp, cells=128):
    h = wavelength / cells
    wave = np.cos(2 * np.pi * np.arange(cells) / cells)
    c = C0 + amplitude * wave
    mu_a, mu_b = species_potentials(c, h, temp)
    grad_a = (np.roll(mu_a, -1) - mu_a) / h
    grad_b = (np.roll(mu_b, -1) - mu_b) / h
    c_face = (c + np.roll(c, -1)) / 2
    return h, wave, c_face, grad_a, grad_b


def two_species_rate(wavelength, temp=TEMP, sinks=True):
    amplitude = 1e-4
    h, wave, c, grad_a, grad_b = cosine_state(wavelength, amplitude, temp)
    l_a = (1 - c) * D_A / (R * temp)
    l_b = c * D_B / (R * temp)
    if sinks:
        flux_a, flux_b = -l_a * grad_a, -l_b * grad_b
        drift = -(flux_a + flux_b)
        flux = flux_b + c * drift
    else:
        # vacancy potential gradient that makes the net atom flux vanish
        grad_v = (l_a * grad_a + l_b * grad_b) / (l_a + l_b)
        flux = -l_b * (grad_b - grad_v)
    dcdt = -(flux - np.roll(flux, 1)) / h
    return 2 * np.mean(dcdt * wave) / amplitude


# Grid error is of relative order (k h)^2, below 0.1 percent here.
table = []
for ratio in (0.75, 1.2, np.sqrt(2), 2.0, 4.0):
    lam = ratio * lam_crit
    expected = sigma_formula(2 * np.pi / lam)
    direct = two_species_rate(lam)
    blocked = two_species_rate(lam, sinks=False)
    assert abs(direct / expected - 1) < 2e-3
    assert abs(blocked / direct / (mobility_no_sinks / mobility) - 1) < 1e-4
    table.append((lam, expected, direct, blocked))
for has_sinks in (True, False):
    assert abs(two_species_rate(lam_crit, sinks=has_sinks)) < 2e-3 * rate_max


# Gibbs-Duhem residual must be second order in the wave amplitude.
def gibbs_duhem_residual(amplitude):
    _, _, c, grad_a, grad_b = cosine_state(lam_fast, amplitude, TEMP)
    residual = np.max(np.abs(c * grad_b + (1 - c) * grad_a))
    return residual, np.max(np.abs(grad_b - grad_a))


res_large, force_large = gibbs_duhem_residual(0.01)
res_small, force_small = gibbs_duhem_residual(0.005)
residual_ratio = res_large / res_small
force_ratio = force_large / force_small
assert abs(residual_ratio - 4) < 0.05
assert abs(force_ratio - 2) < 0.05

# Growth changes sign across the spinodal temperature for a long wave.
LONG_WAVE = 60e-9
rate_below = two_species_rate(LONG_WAVE, temp_spinodal - 10)
rate_above = two_species_rate(LONG_WAVE, temp_spinodal + 10)
assert rate_below > 0 > rate_above


# ---------- nonlinear Cahn-Hilliard equation, Fourier derivatives ----------
def cahn_hilliard_rhs(u, length):
    """Time derivative of u = c - C0 in a periodic box."""
    k = 2 * np.pi * np.fft.fftfreq(u.size, length / u.size)
    c = C0 + u
    local = R * TEMP * np.log(c / (1 - c)) + OMEGA * (1 - 2 * c)
    mu_hat = np.fft.fft(local) + KAPPA * k**2 * np.fft.fft(u)
    grad_mu = np.fft.ifft(1j * k * mu_hat).real
    minus_flux = darken_mobility(c, TEMP) * grad_mu
    return np.fft.ifft(1j * k * np.fft.fft(minus_flux)).real


BOX = 60e-9
POINTS = 121
RUN_TIME = 60.0
modes = np.arange(1, 28)
rng = np.random.default_rng(7)
x = np.arange(POINTS) / POINTS
start = np.zeros(POINTS)
for n in modes:
    start += 1e-7 * np.cos(2 * np.pi * (n * x + rng.random()))

# Numerical Jacobian, used only to help the implicit solver converge.
jacobian = np.empty((POINTS, POINTS))
for j in range(POINTS):
    bump = np.zeros(POINTS)
    bump[j] = 1e-5
    jacobian[:, j] = (cahn_hilliard_rhs(bump, BOX)
                      - cahn_hilliard_rhs(-bump, BOX)) / 2e-5
run = solve_ivp(lambda t, u: cahn_hilliard_rhs(u, BOX), (0, RUN_TIME), start,
                method="Radau", jac=jacobian, rtol=1e-6, atol=1e-13)
assert run.success
hat_start = np.abs(np.fft.fft(start))[modes]
hat_end = np.abs(np.fft.fft(run.y[:, -1]))[modes]
measured = np.log(hat_end / hat_start) / RUN_TIME
k_modes = 2 * np.pi * modes / BOX
worst_rate_error = np.max(np.abs(measured - sigma_formula(k_modes))) / rate_max
assert worst_rate_error < 2e-3

spectrum = CubicSpline(modes, measured)
n_zero = spectrum.roots(extrapolate=False)[-1]
turning = spectrum.derivative().roots(extrapolate=False)
n_peak = turning[np.argmax(spectrum(turning))]
sim_crit, sim_fast = BOX / n_zero, BOX / n_peak
sim_rate = float(spectrum(n_peak))
assert abs(sim_crit / lam_crit - 1) < 2e-3
assert abs(sim_fast / lam_fast - 1) < 5e-3
assert abs(sim_rate / rate_max - 1) < 2e-3


# Finite amplitude: the correction to the rate starts at second order.
def cosine_rate(amplitude):
    wave = np.cos(2 * np.pi * np.arange(65) / 65)
    dudt = cahn_hilliard_rhs(amplitude * wave, lam_fast)
    return 2 * np.mean(dudt * wave) / amplitude


rate_tiny = cosine_rate(1e-4)
assert abs(rate_tiny / rate_max - 1) < 1e-5
correction_ratio = (cosine_rate(0.04) - rate_tiny) / (
    cosine_rate(0.02) - rate_tiny)
assert abs(correction_ratio - 4) < 0.15

# ---------- printed results ----------
print(f"temperature: {TEMP:.0f} K")
print(f"mole fraction of B: {C0:.2f}")
print(f"interaction parameter: {OMEGA/1e3:.1f} kJ/mol")
print(f"gradient coefficient kappa: {KAPPA:.2e} J m^2/mol")
print(f"tracer diffusivity of A: {D_A:.2e} m^2/s")
print(f"tracer diffusivity of B: {D_B:.2e} m^2/s")
print(f"R T: {R*TEMP:.1f} J/mol")
print(f"spinodal temperature at this composition: {temp_spinodal:.1f} K")
print(f"curvature g2: {g2:.1f} J/mol")
print(f"thermodynamic factor: {C0*(1-C0)*g2/(R*TEMP):.4f}")
print(f"weighted tracer diffusivity: {C0*D_A+(1-C0)*D_B:.3e} m^2/s")
print(f"Darken mobility: {mobility:.4e} m^2 mol/(J s)")
print(f"interdiffusion coefficient: {mobility*g2:.4e} m^2/s")
print(f"critical wavenumber: {k_crit*1e-9:.4f} 1/nm")
print(f"fastest wavenumber: {k_crit/np.sqrt(2)*1e-9:.4f} 1/nm")
print(f"critical wavelength: {lam_crit*1e9:.4f} nm")
print(f"fastest wavelength: {lam_fast*1e9:.4f} nm")
print(f"largest growth rate: {rate_max:.5e} 1/s")
print(f"time for growth by e: {1/rate_max:.1f} s")
print(f"time for growth by 10: {np.log(10)/rate_max:.1f} s")
print("rates in 1/s: formula, two-species, two-species without sinks")
for lam, expected, direct, blocked in table:
    print(f"  {lam*1e9:7.3f} nm: {expected:.4e}, {direct:.4e}, {blocked:.4e}")
print(f"mobility without sinks / Darken: {mobility_no_sinks/mobility:.4f}")
print(f"largest rate without sinks: "
      f"{mobility_no_sinks*g2**2/(4*KAPPA):.4e} 1/s")
print(f"Gibbs-Duhem residual ratio, amplitude halved: {residual_ratio:.4f}")
print(f"driving force ratio, amplitude halved: {force_ratio:.4f}")
print(f"long test wave: {LONG_WAVE*1e9:.0f} nm")
print(f"its rate 10 K below spinodal: {rate_below:.3e} 1/s")
print(f"its rate 10 K above spinodal: {rate_above:.3e} 1/s")
print(f"simulation box: {BOX*1e9:.0f} nm, time: {RUN_TIME:.0f} s")
print(f"simulated critical wavelength: {sim_crit*1e9:.4f} nm")
print(f"simulated fastest wavelength: {sim_fast*1e9:.4f} nm")
print(f"simulated largest rate: {sim_rate:.5e} 1/s")
print(f"worst rate error / largest rate: {worst_rate_error:.1e}")
for amp in (0.02, 0.04, 0.10):
    print(f"rate / linear rate at amplitude {amp:.2f}: "
          f"{cosine_rate(amp)/rate_max:.4f}")
print(f"correction ratio, amplitude 0.04 to 0.02: {correction_ratio:.3f}")
print("no test failed")
```

Running it gives:

```
temperature: 900 K
mole fraction of B: 0.40
interaction parameter: 20.0 kJ/mol
gradient coefficient kappa: 2.00e-15 J m^2/mol
tracer diffusivity of A: 1.00e-20 m^2/s
tracer diffusivity of B: 4.00e-20 m^2/s
R T: 7483.0 J/mol
spinodal temperature at this composition: 1154.6 K
curvature g2: -8820.8 J/mol
thermodynamic factor: -0.2829
weighted tracer diffusivity: 2.800e-20 m^2/s
Darken mobility: 8.9803e-25 m^2 mol/(J s)
interdiffusion coefficient: -7.9213e-21 m^2/s
critical wavenumber: 2.1001 1/nm
fastest wavenumber: 1.4850 1/nm
critical wavelength: 2.9919 nm
fastest wavelength: 4.2311 nm
largest growth rate: 8.73404e-03 1/s
time for growth by e: 114.5 s
time for growth by 10: 263.6 s
rates in 1/s: formula, two-species, two-species without sinks
    2.244 nm: -4.8307e-02, -4.8275e-02, -3.1347e-02
    3.590 nm: 7.4132e-03, 7.4150e-03, 4.8150e-03
    4.231 nm: 8.7340e-03, 8.7340e-03, 5.6715e-03
    5.984 nm: 6.5505e-03, 6.5497e-03, 4.2530e-03
   11.967 nm: 2.0470e-03, 2.0467e-03, 1.3290e-03
mobility without sinks / Darken: 0.6494
largest rate without sinks: 5.6715e-03 1/s
Gibbs-Duhem residual ratio, amplitude halved: 4.0000
driving force ratio, amplitude halved: 2.0023
long test wave: 60 nm
its rate 10 K below spinodal: 2.512e-06 1/s
its rate 10 K above spinodal: -2.803e-06 1/s
simulation box: 60 nm, time: 60 s
simulated critical wavelength: 2.9919 nm
simulated fastest wavelength: 4.2311 nm
simulated largest rate: 8.73404e-03 1/s
worst rate error / largest rate: 8.5e-06
rate / linear rate at amplitude 0.02: 0.9959
rate / linear rate at amplitude 0.04: 0.9837
rate / linear rate at amplitude 0.10: 0.8979
correction ratio, amplitude 0.04 to 0.02: 4.000
no test failed
```
